Gauge covariance of ultrasoft pseudopotentials in a uniform magnetic field, part 1

(Sections cited here and not found follow in the second part.)

## First half: covariance and the field-dependent operators

**Setting.** Hartree atomic units are used, the electron has charge −1, and the field B is measured in ħ/(ea₀²), so that no factor 1/c appears (in Gaussian units B stands for B/c). The field is uniform and static, and spin is left out. One electron moves in a fixed mean-field potential V, so every change of the screening with B is neglected. The all-electron Hamiltonian in the symmetric gauge with origin O is

H_AE(O) = ½(p + A_O)² + V,  A_O(r) = ½ B×(r − O),  p = −i∇.

At zero field an ultrasoft pseudopotential replaces H_AE ψ = εψ by the generalized problem H⁰ψ̃ = εS⁰ψ̃ with

H⁰ = ½p² + V_loc + Σ_R V_R,  V_R = Σ_nm |β_n⟩D⁰_nm⟨β_m|,
S⁰ = 1 + Σ_R Q_R,  Q_R = Σ_nm |β_n⟩q_nm⟨β_m|.

Each site R carries all-electron partial waves φ_n, smooth partial waves φ̃_n and projectors β_n with ⟨β_n|φ̃_m⟩ = δ_nm (the label R on them is suppressed). Outside the augmentation sphere of the site, φ̃_n = φ_n, β_n = 0 and V_loc = V, and spheres of different sites do not overlap. The three functions φ_n, φ̃_n, β_n share one spherical harmonic about R, and shells are complete in the magnetic quantum number. The identity a·(b×c) = b·(c×a) = c·(a×b) for the triple product is used throughout.

### (a) Moving the gauge origin

Find the unitary operator U that connects H_AE(O) and H_AE(O′), and show that a pseudo pair (H, S) which transforms with the same U has a spectrum independent of O.

**Solution.** The two vector potentials differ by a constant vector,

A_O − A_O′ = ½B×(r − O) − ½B×(r − O′) = ½B×(O′ − O).

For a real function Λ(r) the product rule gives p e^{iΛ}f = e^{iΛ}(p + ∇Λ)f, hence

(p + A_O′)e^{iΛ} = e^{iΛ}(p + ∇Λ + A_O′).

The bracket on the right equals p + A_O when ∇Λ = A_O − A_O′, which is solved by

Λ(r) = ½ r·[B×(O′ − O)],  U = e^{iΛ}.

Using the relation twice gives (p + A_O′)²U = U(p + A_O)². A local potential commutes with U, so H_AE(O′) = U H_AE(O) U† and ψ′ = Uψ at the same energy.

Let H, S be the pseudo operators for origin O and H′, S′ those for O′. If

H′ = UHU†,  S′ = USU†,

then Hψ̃ = εSψ̃ implies H′Uψ̃ = UHψ̃ = εUSψ̃ = εS′Uψ̃. The levels agree, and the norm is kept, ⟨Uψ̃|S′|Uψ̃⟩ = ⟨ψ̃|S|ψ̃⟩. This pair of conditions is what gauge covariance means below. The operator U is the natural one for ψ̃, because ψ̃ coincides with ψ outside the spheres and ψ′ = Uψ there.

### (b) Both conditions are needed

Assume that H and H′ contain ½(p + A)² + V_loc in their own gauges plus Hermitian nonlocal parts confined to the spheres, that the eigenstates ψ̃_k form a complete S-orthonormal set, and that no eigenstate vanishes identically outside the spheres. Show that ψ̃′_k = Uψ̃_k at unchanged ε_k for every k forces both conditions of (a). Then show that the zero-field V_R or Q_R, left as it is, violates them.

**Solution.** Define δH = H′ − UHU† and δS = S′ − USU†. By (a) the kinetic and local terms cancel in δH, and the unit operator cancels in δS, so both are Hermitian and give functions that vanish outside the spheres. Put χ_k = Uψ̃_k. The assumption reads (H′ − ε_kS′)χ_k = 0, while (UHU† − ε_k USU†)χ_k = U(H − ε_kS)ψ̃_k = 0. Subtracting,

δH χ_k = ε_k δS χ_k.

Projecting on χ_j gives δH_jk = ε_k δS_jk. The same equation with j and k exchanged, complex conjugated, gives δH_jk = ε_j δS_jk because both operators are Hermitian. Therefore (ε_j − ε_k)δS_jk = 0, and δS connects no two different levels.

Completeness of an S-orthonormal set means Σ_j |ψ̃_j⟩⟨ψ̃_j|S = 1, with adjoint Σ_j S|ψ̃_j⟩⟨ψ̃_j| = 1. Conjugating the adjoint with U gives Σ_j US|ψ̃_j⟩⟨χ_j| = 1, and so

δS χ_k = Σ_j USψ̃_j δS_jk = USψ̃,  ψ̃ = Σ_j ψ̃_j δS_jk.

The sum contains states of the level ε_k alone, so ψ̃ is either an eigenstate or zero. Outside the spheres the left side vanishes and the right side is Uψ̃, since S acts there as 1. Thus ψ̃ vanishes outside the spheres, and by assumption it is zero. Then δSχ_k = 0 for all k, so δS = 0, and δHχ_k = ε_kδSχ_k = 0 gives δH = 0.

Now keep Q = Σ_R Q_R independent of the field and of the origin. In terms of the kernel, δS = Q − UQU† = 0 reads

Q(r, r′)[1 − e^{iΛ(r) − iΛ(r′)}] = 0,  Λ(r) − Λ(r′) = ½(r − r′)·[B×(O′ − O)].

For a shift O′ − O not parallel to B, the bracket vanishes on the planes where the phase is a multiple of 2π and nowhere else. The kernel Σβ_n(r)q_nm β_m*(r′) is continuous, so if it is nonzero at one pair (r, r′) it is nonzero on an open set of pairs, which cannot lie within those planes. Hence the condition would require Q = 0. The argument for δH and V_R is word for word the same. A local potential escapes because its kernel V(r)δ(r − r′) lives where the bracket is zero. For a norm-conserving potential q = 0 and the condition on S is empty; an ultrasoft potential has q ≠ 0 and needs an origin-dependent S.

### (c) The local gauge and the transformation T_B

Find the phase θ_R that moves the gauge origin from O to the site R, and use it to write the transformation from ψ̃ to ψ in the field. State the completeness assumption.

**Solution.** Part (a) with the roles (O, O′) → (R, O) says that a function in the gauge centred on R is carried to the gauge centred on O by e^{iθ_R} with

θ_R(r) = ½ r·[B×(O − R)] = ½ r·[(R − O)×B],

where the second form follows from B×(O − R) = (R − O)×B. The operator statement is

e^{−iθ_R}(p + A_O)² e^{iθ_R} = (p + A_R)²,  A_R = ½B×(r − R).

Near the site, e^{−iθ_R}ψ solves a Schrödinger equation with the potential A_R, which vanishes at R and is at most ½Br_c in a sphere of radius r_c. Zero-field partial waves are a suitable basis for this function when Br_c² is small. The function ψ itself carries the additional plane wave e^{iθ_R} of wave vector ½(R − O)×B, which grows without bound as the origin recedes perpendicular to B, so that a finite set of partial waves cannot describe it uniformly in O. The reconstruction is therefore done in the local gauge, which is the GIPAW choice:

ψ = T_B ψ̃,  T_B = 1 + Σ_R Σ_n e^{iθ_R}(|φ_n⟩ − |φ̃_n⟩)⟨β_n|e^{−iθ_R}.

With the coefficients c_n = ⟨β_n|e^{−iθ_R}|ψ̃⟩, define one-centre functions

ψ¹ = e^{iθ_R} Σ_n φ_n c_n,  ψ̃¹ = e^{iθ_R} Σ_n φ̃_n c_n.

The completeness assumption is that ψ̃ = ψ̃¹ inside the sphere. Then ψ = ψ̃ + ψ¹ − ψ̃¹ equals ψ¹ inside and ψ̃ outside. A finite data set satisfies this approximately, and what follows in (d) inherits that approximation.

### (d) The pseudo operators in the field

Substituting ψ = T_Bψ̃ in H_AEψ = εψ and multiplying by T_B† gives H = T_B†H_AE T_B and S = T_B†T_B. Reduce both to projector form, order the one-centre coefficients by powers of B, and simplify the first-order coefficient.

**Solution.** Let M be a multiplication or differential operator, and take two smooth functions ψ̃_a, ψ̃_b. For one site write δ = ψ¹ − ψ̃¹, which vanishes outside the sphere, and Δ = ψ̃ − ψ̃¹, which vanishes inside by completeness. Then ψ = ψ̃ + δ and

⟨ψ_a|M|ψ_b⟩ = ⟨ψ̃_a|M|ψ̃_b⟩ + ⟨δ_a|M|ψ̃_b⟩ + ⟨ψ̃_a|M|δ_b⟩ + ⟨δ_a|M|δ_b⟩.

In the second and third terms put ψ̃ = ψ̃¹ + Δ. The pieces ⟨δ_a|M|Δ_b⟩ and ⟨Δ_a|M|δ_b⟩ vanish, because δ and Δ live in disjoint regions and M does not connect them (φ̃ joins φ smoothly at r_c, so no surface term arises). The last three terms become ⟨δ_a|M|ψ̃¹_b⟩ + ⟨ψ̃¹_a|M|δ_b⟩ + ⟨δ_a|M|δ_b⟩, and since ψ¹ = ψ̃¹ + δ this sum is ⟨ψ¹_a|M|ψ¹_b⟩ − ⟨ψ̃¹_a|M|ψ̃¹_b⟩. With several sites the cross terms ⟨δ_R|M|δ_R′⟩ vanish because the spheres do not overlap. Inserting the definitions of ψ¹, ψ̃¹ and c_n,

T_B†M T_B = M + Σ_R Σ_nm e^{iθ_R}|β_n⟩[⟨φ_n|M_R|φ_m⟩ − ⟨φ̃_n|M_R|φ̃_m⟩]⟨β_m|e^{−iθ_R},
M_R = e^{−iθ_R} M e^{iθ_R}.

For M = 1, M_R = 1, and

S = 1 + Σ_R e^{iθ_R} Q_R e^{−iθ_R},  q_nm = ⟨φ_n|φ_m⟩ − ⟨φ̃_n|φ̃_m⟩.

The overlap depends on B through the phases and in no other way.

For M = H_AE(O), part (c) gives M_R = ½(p + A_R)² + V. Expanding the square gives ½p² + ½(p·A_R + A_R·p) + ½A_R². Since ∇·A_R = 0, the two cross terms are equal, and A_R·p = ½[B×(r − R)]·p = ½B·[(r − R)×p] by the triple product. With L_R = (r − R)×p,

M_R = ½p² + V + ½B·L_R + ⅛|B×(r − R)|².

The potential V in the smooth term is traded for V_loc as follows. The difference V − V_loc vanishes outside the spheres, where ψ̃ and ψ̃¹ may differ, so ⟨ψ̃_a|V − V_loc|ψ̃_b⟩ = Σ_R⟨ψ̃¹_a|V − V_loc|ψ̃¹_b⟩. This cancels the same quantity in the subtracted one-centre term, leaving V_loc in both places. The result is

H = ½(p + A_O)² + V_loc + Σ_R Σ_nm e^{iθ_R}|β_n⟩(D⁰ + D¹ + D²)_nm⟨β_m|e^{−iθ_R},
D⁰_nm = ⟨φ_n|½p² + V|φ_m⟩ − ⟨φ̃_n|½p² + V_loc|φ̃_m⟩,
D¹_nm = ½B·[⟨φ_n|L_R|φ_m⟩ − ⟨φ̃_n|L_R|φ̃_m⟩],
D²_nm = ⅛[⟨φ_n||B×(r − R)|²|φ_m⟩ − ⟨φ̃_n||B×(r − R)|²|φ̃_m⟩].

None of the three coefficients contains O.

To simplify D¹, write φ_n = f_n(s)Y_n and φ̃_n = f̃_n(s)Y_n with s = |r − R|. The operator L_R acts on the angles alone, so

D¹_nm = ½B·⟨Y_n|L|Y_m⟩ q̄_nm,  q̄_nm = ∫s²ds (f_n f_m − f̃_n f̃_m),

whereas q_nm = ⟨Y_n|Y_m⟩q̄_nm. Consider the product L_R Q_R. In Q_R = Σ|β_k⟩q_km⟨β_m| the projector β_k has the harmonic Y_m. The operator L_R turns β_k into a combination Σ_n β_n⟨Y_n|L|Y_m⟩ of the projectors of the same radial shell, all of which are present because shells are complete, and q̄ depends on the radial shells alone, so q̄_km = q̄_nm. Therefore

Σ_nm |β_n⟩D¹_nm⟨β_m| = ½B·L_R Q_R.

The same structure shows that Q_R is rotationally invariant about R, so L_R commutes with Q_R and the product is Hermitian. The term restores the orbital moment carried by the part of the norm that ψ̃ lacks. It vanishes when q = 0, and in that norm-conserving limit the first-order one-centre correction is absent.

### (e) Covariance of the dressed pair

Show that H and S of (d) satisfy both conditions of (a), say which assumptions this needs, and interpret the phase of the nonlocal kernel as a line integral of A_O.

**Solution.** The phase for origin O′ differs from that for O by

θ′_R − θ_R = ½ r·[(R − O′)×B − (R − O)×B] = ½ r·[(O − O′)×B] = ½ r·[B×(O′ − O)] = Λ(r).

The difference does not depend on R, so e^{iθ′_R} = Ue^{iθ_R} at every site. For any origin-independent one-centre operator K_R,

e^{iθ′_R}K_R e^{−iθ′_R} = U e^{iθ_R}K_R e^{−iθ_R} U†.

This applies to Q_R and to the three D terms. The kinetic and local terms transform by (a), and U1U† = 1. Hence H′ = UHU† and S′ = USU† at any B. The proof uses neither completeness nor the separation of the spheres. Those assumptions decide how well the pair represents H_AE, not whether it is covariant.

The dressed kernel is K_R(r, r′)e^{iθ_R(r) − iθ_R(r′)}, and by the triple product

θ_R(r) − θ_R(r′) = ½(r − r′)·[(R − O)×B] = ½B·[(r − r′)×(R − O)].

Let a bar denote a position measured from O. On a straight segment from a to b the point is ā + λ(b̄ − ā) with λ from 0 to 1, and

∫A_O·dl = ∫dλ ½[B×(ā + λ(b̄ − ā))]·(b̄ − ā) = ½(B×ā)·(b̄ − ā) = ½B·(ā×b̄),

because B×(b̄ − ā) is orthogonal to b̄ − ā and B×ā is orthogonal to ā. So −∫A_O·dl = ½B·(b̄×ā). For the broken path r′ → R → r the two segments give

½B·(R̄×r̄′) + ½B·(r̄×R̄) = ½B·[(r̄ − r̄′)×R̄],

which is θ_R(r) − θ_R(r′). The nonlocal operator thus carries the phase exp(−i∫A_O·dl) of an electron taken from r′ to r through the nucleus.

### (f) Expansion in the field

Expand H and S through second order in B and write the first-order terms with commutators of r.

**Solution.** For an operator K let F(λ) = e^{iλθ}K e^{−iλθ}. Differentiating, F′ = i[θ, F], and so F″ = i[θ, i[θ, F]] = −[θ, [θ, F]]. The Taylor series at λ = 1 is

e^{iθ}K e^{−iθ} = K + i[θ, K] − ½[θ, [θ, K]] + …,

and since θ_R is linear in B this is an expansion in powers of B. The phase is a linear function of r with the constant coefficient vector ½(R − O)×B, so

i[θ_R, K] = (i/2)[(R − O)×B]·[r, K],

where [r, K] is the vector with components [x_j, K] and kernel (r − r′)K(r, r′). The factors R − O and B are numbers, so the triple product may be reordered freely. With X = [r, K],

[(R − O)×B]·X = B·[X×(R − O)] = −B·[(R − O)×X].

Using −i = 1/i,

i[θ_R, K] = ½ B·(R − O)×(1/i)[r, K].

For Hermitian K the operator (1/i)[r, K] is Hermitian, since [r, K]† = −[r, K]. The kinetic term is expanded as in (d), now about O, with L_O = (r − O)×p. Collecting the terms linear in B,

H¹ = ½B·{L_O + Σ_R (R − O)×(1/i)[r, V_R] + Σ_R L_R Q_R},
S¹ = ½B·Σ_R (R − O)×(1/i)[r, Q_R].

The terms quadratic in B are the diamagnetic term, the second-order phase on V_R, the first-order phase on the D¹ term and the bare D² term:

H² = ⅛|B×(r − O)|² + Σ_R{−½[θ_R, [θ_R, V_R]] + i[θ_R, ½B·L_RQ_R] + Σ_nm|β_n⟩D²_nm⟨β_m|},
S² = −½Σ_R[θ_R, [θ_R, Q_R]].

The vector that multiplies the commutators is the fixed site position R − O, not the position operator. The meaning is seen by splitting the first term as L_O = L_R + (R − O)×p for a single site. The commutator [x_j, ½p²] = ip_j gives p = (1/i)[r, ½p²], and V_loc and the unit operator commute with r. For one site, then,

H¹ − εS¹ = ½B·{L_R(1 + Q_R) + (R − O)×v(ε)},
v(ε) = (1/i)[r, H⁰ − εS⁰] = p + Σ_R(1/i)[r, V_R − εQ_R].

The commutator terms complete p to the operator v(ε). For two eigenstates, ⟨ψ̃_k|(H⁰ − εS⁰) = (ε_k − ε)⟨ψ̃_k|S⁰, and (H⁰ − εS⁰)ψ̃ = 0 when ψ̃ has energy ε, so

⟨ψ̃_k|v(ε)|ψ̃⟩ = −(1/i)⟨ψ̃_k|(H⁰ − εS⁰) r|ψ̃⟩ = i(ε_k − ε)⟨ψ̃_k|S⁰r|ψ̃⟩.

This vanishes within a degenerate level, as the velocity of a bound state must. The origin-dependent part of the first-order perturbation therefore shifts no level of an isolated atom. Without S¹ the operator v(ε) is replaced by v(ε) + ε(1/i)[r, Q_R]. The extra term is odd under inversion about R, so it still shifts no atomic level of definite parity at first order, but for ε ≠ 0 it can connect different levels and so alter the first-order wavefunction and the energy at order B², as (g) and (h) show.

Three limits are immediate. For O = R in a single atom all phases are 1, S¹ = S² = 0, and H¹ = ½B·L_R S⁰. For q = 0 the overlap terms and L_RQ_R disappear, and at first order one commutator term, that of V_R, remains; at second order its double commutator and D² remain. For a displacement R − O parallel to B the phase θ_R vanishes, in line with (b). The expansion is a series in |B×(R − O)|r_c for each dressed kernel, because |r − r′| ≤ 2r_c there. A truncated expansion is covariant order by order in B, but a matrix H⁰ + H¹ diagonalized at finite B is not, since the terms of H² that compensate an origin shift are missing.

## Second half: perturbation theory, the r× form and a worked model

**Taken from the first half.** In atomic units with A_O = ½B×(r − O), the pseudo problem is Hψ̃ = εSψ̃, with the projector terms of site R in both operators enclosed between e^{iθ_R} and e^{−iθ_R}, θ_R = ½r·[(R − O)×B]. A shift O → O′ conjugates H and S with U = e^{iΛ}, Λ = ½r·[B×(O′ − O)]. V_R and Q_R are the zero-field nonlocal potential and augmentation operator, with coefficients D⁰ and q; D¹ and D² are the one-centre field terms. The expansion is

H¹ = ½B·{L_O + Σ(R − O)×(1/i)[r, V_R] + ΣL_RQ_R},
S¹ = ½B·Σ(R − O)×(1/i)[r, Q_R],  S² = −½Σ[θ_R, [θ_R, Q_R]],

H² contains ⅛|B×(r − O)|², D² and commutators with θ_R, and v(ε) = (1/i)[r, H⁰ − εS⁰]. The tilde on ψ̃ is now dropped, and Kⁿ = Hⁿ − εSⁿ with ε the zero-field level.

### (g) Energy shifts

Derive ε¹, the equation for ψ¹, and ε² for a non-degenerate level. Find the order at which a missing phase can first change such a level.

This part has shown that dressing the nonlocal terms of both H and S with site phases makes the pseudo problem gauge covariant, and has expanded both operators through second order in B. The energy shifts asked for in (g) remain to be derived, followed by the origin shift at second order, the r× form, the orbital Zeeman shift and a worked model.
